# Does a variational second-order energy forgive an unconverged ground state?: a program that tests the result

```python
"""
Result under test: the variational second-order energy E2 is stationary in
the first-order orbitals, but an error delta of the zeroth-order orbitals
changes it linearly:  change of E2 = -g.k2 + O(delta^2).

System: C2H4, closed-shell LDA, 6-31G, electron potential energy +field*z.
Symbols (atomic units):
  C        orbital coefficients, occupied columns first
  k        virtual-occupied block of the antisymmetric K in C -> C exp(K)
  g, A     gradient and Hessian of the energy with respect to k
  k1, k2   first- and second-order rotations caused by the field
  E2       coefficient of field^2 in the energy; polarizability = -2 E2
"""
import numpy as np
from scipy.linalg import eigh, expm
from scipy.constants import physical_constants
from pyscf import gto, dft

BOHR = physical_constants["Bohr radius"][0] * 1e10
HARTREE = physical_constants["Hartree energy in eV"][0]
TO_ALPHA = -2.0 * BOHR**3          # E2 in a.u. -> polarizability in A^3

# ---------- molecule, integrals and fixed grid ----------
zc, yh, zh = 0.665, 0.93, 1.23     # chosen geometry in angstrom
geometry = [("C", (0, 0, zc)), ("C", (0, 0, -zc)),
            ("H", (0, yh, zh)), ("H", (0, -yh, zh)),
            ("H", (0, yh, -zh)), ("H", (0, -yh, -zh))]
atoms = [(s, tuple(x / BOHR for x in r)) for s, r in geometry]
mol = gto.M(atom=atoms, unit="Bohr", basis="6-31g", verbose=0)
nao, no = mol.nao, mol.nelectron // 2
nv = nao - no
S = mol.intor("int1e_ovlp")
h_core = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
Z = mol.intor("int1e_r")[2]
ERI = mol.intor("int2e", aosym="s1").reshape(nao**2, nao**2)
E_nuc = mol.energy_nuc()

mf = dft.RKS(mol)
P_guess = np.asarray(mf.get_init_guess(mol, "minao"))
grid = dft.gen_grid.Grids(mol)
grid.level = 1
grid.build()
ao = dft.numint.eval_ao(mol, grid.coords)
guess_density = ((ao @ P_guess) * ao).sum(axis=1)
keep = (guess_density > 1e-10) & (np.abs(grid.weights) > 0)
ao, w = np.ascontiguousarray(ao[keep]), grid.weights[keep]


def density(P):
    return ((ao @ P) * ao).sum(axis=1)


def coulomb(P):
    return (ERI @ P.reshape(-1)).reshape(nao, nao)


def grid_matrix(v):
    return ao.T @ (ao * (w * v)[:, None])


def energy_fock(P, field=0.0):
    n = density(P)
    exc, vxc = dft.libxc.eval_xc("lda,vwn", n, spin=0, deriv=1)[:2]
    one, J = h_core + field * Z, coulomb(P)
    energy = np.sum(P * (one + 0.5 * J)) + np.sum(w * n * exc) + E_nuc
    return energy, one + J + grid_matrix(vxc[0])


def dm(C):
    return 2.0 * C[:, :no] @ C[:, :no].T


def energy(C, field=0.0):
    return energy_fock(dm(C), field)[0]


def rotate(C, k):
    K = np.zeros((nao, nao))
    K[no:, :no] = k.reshape(nv, no)
    return C @ expm(K - K.T)


def hessian(C, field=0.0):
    """Gradient, Hessian, its part without kernel, and xc derivatives."""
    P = dm(C)
    F = C.T @ energy_fock(P, field)[1] @ C
    _, _, fxc, kxc = dft.libxc.eval_xc("lda,vwn", density(P),
                                      spin=0, deriv=3)[:4]
    Co, Cv = C[:, :no], C[:, no:]
    W = np.einsum("pa,qi->pqai", Cv, Co).reshape(nao**2, nv * no)
    pair = ((ao @ Cv)[:, :, None] * (ao @ Co)[:, None, :])
    pair = pair.reshape(len(w), nv * no)
    kernel = W.T @ (ERI @ W) + pair.T @ (pair * (w * fxc[0])[:, None])
    bare = 4 * (np.kron(F[no:, no:], np.eye(no))
                - np.kron(np.eye(nv), F[:no, :no]))
    g = 4 * F[no:, :no].reshape(-1)
    return g, bare + 16 * kernel, bare, fxc[0], kxc[0]


def response(C):
    """E2 minimized over k1 for the given, possibly unconverged, C."""
    g, A, bare, fxc, gxc = hessian(C)
    Co, Cv = C[:, :no], C[:, no:]
    b = 4 * (Cv.T @ Z @ Co).reshape(-1)
    k1 = -np.linalg.solve(A, b)
    E2 = 0.5 * b @ k1
    k = k1.reshape(nv, no)
    half = Cv @ k @ Co.T
    P1 = 2 * (half + half.T)
    P2 = 2 * (Cv @ k @ k.T @ Cv.T - Co @ k.T @ k @ Co.T)
    n1, n2 = density(P1), density(P2)
    F1 = C.T @ (Z + coulomb(P1) + grid_matrix(fxc * n1)) @ C
    F2 = coulomb(P2) + grid_matrix(fxc * n2 + 0.5 * gxc * n1**2)
    q = 4 * (F1[no:, no:] @ k - k @ F1[:no, :no] + Cv.T @ F2 @ Co)
    k2 = -np.linalg.solve(A, q.reshape(-1))
    return dict(g=g, A=A, bare=bare, b=b, k1=k1, k2=k2, E2=E2,
                corrected=E2 + g @ k2)


def converge(C, field=0.0):
    for _ in range(15):
        g, A = hessian(C, field)[:2]
        if np.linalg.norm(g) < 1e-10:
            break
        C = rotate(C, -np.linalg.solve(A, g))
    assert np.linalg.norm(g) < 1e-9
    return C


def relative_rotation(C_ref, C):
    """Rotation from C_ref to C, correct through second order."""
    U = C_ref.T @ S @ C[:, :no]
    return (U[no:] @ np.linalg.inv(U[:no])).reshape(-1)


def E2_by_differences(C, k, t=0.002):
    """E2 functional from total energies of rotated determinants."""
    e0 = energy(C)

    def second(s):
        total = energy(rotate(C, s * k), s) + energy(rotate(C, -s * k), -s)
        return (total - 2 * e0) / (2 * s * s)
    return (4 * second(t) - second(2 * t)) / 3


def exponent(e_large, e_small, s_large, s_small):
    return np.log(abs(e_large / e_small)) / np.log(s_large / s_small)


# ---------- damped self-consistency cycles, then full convergence ----------
mixing, cycles = 0.7, 8
P_in, iterates = P_guess.copy(), []
for _ in range(cycles):
    C = eigh(energy_fock(P_in)[1], S)[1]
    iterates.append(C)
    P_in = P_in + mixing * (dm(C) - P_in)
C0 = converge(iterates[-1])
E0, ref = energy(C0), response(C0)
alpha0 = TO_ALPHA * ref["E2"]
assert np.linalg.eigvalsh(ref["A"])[0] > 0

# ---------- finite-field check of E2 and k2 ----------
step = 0.002
E2_ff, k2_ff = [], []
for f in (step, 2 * step):
    Cp, Cm = converge(C0, f), converge(C0, -f)
    E2_ff.append((energy(Cp, f) + energy(Cm, -f) - 2 * E0) / (2 * f * f))
    k2_ff.append((relative_rotation(C0, Cp)
                  + relative_rotation(C0, Cm)) / (2 * f * f))
E2_field = (4 * E2_ff[0] - E2_ff[1]) / 3
k2_field = (4 * k2_ff[0] - k2_ff[1]) / 3
k2_mismatch = np.linalg.norm(k2_field - ref["k2"]) / np.linalg.norm(ref["k2"])
assert abs(E2_field / ref["E2"] - 1) < 1e-5
assert k2_mismatch < 1e-3

print("C2H4, LDA (Slater + VWN), 6-31G, field along C-C axis")
print(f"C position |z| = {zc} A; H |y| = {yh} A, |z| = {zh} A")
print(f"basis functions {nao}, occupied {no}, grid points {len(w)}")
print(f"converged total energy = {E0 * HARTREE:.6f} eV")
print(f"alpha, variational = {alpha0:.6f} A^3 = {-2*ref['E2']:.5f} bohr^3")
print(f"alpha, finite field = {TO_ALPHA * E2_field:.6f} A^3")
print(f"smaller field step = {step * HARTREE / BOHR:.5f} eV/A (force)")
print(f"k2, relative mismatch with finite field = {k2_mismatch:.1e}")

# ---------- functional at an unconverged determinant ----------
bad = response(iterates[1])
trial = 0.9 * bad["k1"]
by_form = 0.5 * trial @ bad["A"] @ trial + bad["b"] @ trial
by_energy = E2_by_differences(iterates[1], trial)
assert abs(by_energy / by_form - 1) < 1e-5

# ---------- errors in the first-order orbitals only ----------
k1 = ref["k1"]
eta = -np.linalg.solve(ref["bare"], ref["b"]) - k1
eta *= np.linalg.norm(k1) / np.linalg.norm(eta)
base = E2_by_differences(C0, k1)
sizes1 = (0.1, 0.03, 0.01)
errors1 = [E2_by_differences(C0, k1 + s * eta) - base for s in sizes1]
p_first = exponent(errors1[0], errors1[1], sizes1[0], sizes1[1])
assert min(errors1) > 0 and abs(p_first - 2) < 0.02
print("Error in first-order orbitals (relative size): alpha error")
for s, e in zip(sizes1, errors1):
    print(f"  {s:5.3f}: {TO_ALPHA * e:+.6f} A^3")
print(f"  fitted power of the size = {p_first:.3f}")

# ---------- errors in the zeroth-order orbitals only ----------
direction = relative_rotation(C0, iterates[0])
direction /= np.linalg.norm(direction)
random_dir = np.random.default_rng(4).normal(size=nv * no)
random_dir /= np.linalg.norm(random_dir)
odd_dir = k1 / np.linalg.norm(k1)


def slope_pair(d, s=3e-4):
    measured = (response(rotate(C0, s * d))["E2"]
                - response(rotate(C0, -s * d))["E2"]) / (2 * s)
    return measured, -d @ ref["A"] @ ref["k2"]


slopes = [slope_pair(d) for d in (direction, random_dir)]
for measured, formula in slopes:
    assert abs(measured / formula - 1) < 1e-3
odd_slope = slope_pair(odd_dir)[0]
assert abs(odd_slope) < 1e-4 * abs(slopes[0][0])

sizes0 = (0.03, 0.01, 0.003, 0.001)
rows = []
for s in sizes0:
    Cs = rotate(C0, s * direction)
    r = response(Cs)
    opposite = response(rotate(C0, -s * direction))["E2"] - ref["E2"]
    rows.append((energy(Cs) - E0, r["E2"] - ref["E2"], opposite,
                 r["corrected"] - ref["E2"]))
p_energy, p_raw, _, p_corr = [
    exponent(rows[-2][j], rows[-1][j], sizes0[-2], sizes0[-1])
    for j in range(4)]
assert abs(p_energy - 2) < 0.05
assert abs(p_raw - 1) < 0.1
assert abs(p_corr - 2) < 0.1
assert rows[-1][1] * rows[-1][2] < 0     # error changes sign with delta

print("Error in zeroth-order orbitals, |delta|: energy error (eV);")
print("  alpha error for +delta, -delta, +delta corrected (A^3)")
for s, (de, raw, opp, cor) in zip(sizes0, rows):
    print(f"  {s:5.3f}: {de * HARTREE:.3e}; {TO_ALPHA * raw:+.6f}, "
          f"{TO_ALPHA * opp:+.6f}, {TO_ALPHA * cor:+.2e}")
print(f"  powers: energy {p_energy:.3f}, alpha {p_raw:.3f}, "
      f"corrected {p_corr:.3f}")
print("Slope of alpha per unit delta (A^3): measured, formula")
for name, (m, f) in zip(("SCF direction", "random direction"), slopes):
    print(f"  {name}: {TO_ALPHA * m:+.5f}, {TO_ALPHA * f:+.5f}")
print(f"  odd direction, measured: {TO_ALPHA * odd_slope:+.1e}")

odd_err = [response(rotate(C0, s * odd_dir))["E2"] - ref["E2"]
           for s in (0.01, 0.003)]
p_odd = exponent(odd_err[0], odd_err[1], 0.01, 0.003)
assert abs(p_odd - 2) < 0.1
print(f"  odd direction, |delta| = 0.01: alpha error "
      f"{TO_ALPHA * odd_err[0]:+.6f} A^3, power {p_odd:.3f}")

# ---------- real self-consistency cycles ----------
print(f"SCF cycles, density mixing {mixing}: |delta|; energy error (eV);")
print("  alpha error, corrected alpha error (A^3)")
for i, C in enumerate(iterates, 1):
    r = response(C)
    de = energy(C) - E0
    raw, cor = r["E2"] - ref["E2"], r["corrected"] - ref["E2"]
    size = np.linalg.norm(relative_rotation(C0, C))
    assert de > -1e-9
    print(f"  {i}: {size:.2e}; {de * HARTREE:.2e}; "
          f"{TO_ALPHA * raw:+.2e}, {TO_ALPHA * cor:+.2e}")
assert abs(cor) < 0.1 * abs(raw)

print("PASS")
```

It prints:

```
C2H4, LDA (Slater + VWN), 6-31G, field along C-C axis
C position |z| = 0.665 A; H |y| = 0.93 A, |z| = 1.23 A
basis functions 26, occupied 8, grid points 18696
converged total energy = -2117.108016 eV
alpha, variational = 4.504340 A^3 = 30.39679 bohr^3
alpha, finite field = 4.504340 A^3
smaller field step = 0.10284 eV/A (force)
k2, relative mismatch with finite field = 1.3e-06
Error in first-order orbitals (relative size): alpha error
  0.100: -0.066649 A^3
  0.030: -0.005998 A^3
  0.010: -0.000666 A^3
  fitted power of the size = 2.000
Error in zeroth-order orbitals, |delta|: energy error (eV);
  alpha error for +delta, -delta, +delta corrected (A^3)
  0.030: 7.299e-02; -0.022751, +0.028727, +3.02e-03
  0.010: 8.121e-03; -0.008248, +0.008912, +3.29e-04
  0.003: 7.312e-04; -0.002544, +0.002604, +2.94e-05
  0.001: 8.125e-05; -0.000855, +0.000861, +3.26e-06
  powers: energy 2.000, alpha 0.993, corrected 2.002
Slope of alpha per unit delta (A^3): measured, formula
  SCF direction: -0.85799, -0.85799
  random direction: -0.39237, -0.39237
  odd direction, measured: -5.3e-12
  odd direction, |delta| = 0.01: alpha error +0.000066 A^3, power 2.000
SCF cycles, density mixing 0.7: |delta|; energy error (eV);
  alpha error, corrected alpha error (A^3)
  1: 1.18e-01; 1.13e+00; -5.41e-02, +5.14e-02
  2: 6.88e-02; 4.05e-01; +4.70e-02, +1.26e-02
  3: 4.24e-02; 1.50e-01; -1.88e-02, +5.51e-03
  4: 2.57e-02; 5.59e-02; +1.63e-02, +1.89e-03
  5: 1.58e-02; 2.09e-02; -7.97e-03, +7.37e-04
  6: 9.62e-03; 7.79e-03; +5.65e-03, +2.69e-04
  7: 5.88e-03; 2.91e-03; -3.15e-03, +1.02e-04
  8: 3.59e-03; 1.09e-03; +2.04e-03, +3.77e-05
PASS
```
